# Closing time of a buried AlAs disc under lateral oxidation: a program that tests the result

```python
"""Lateral oxidation of a buried layer, limited by diffusion through the oxide.

Result under test: a disc of radius R closes in R^2/(2B), half the time R^2/B
in which a straight front advances by R. Here B = 2 D C0/N, with
D  oxidant diffusivity in the oxide, C0 dissolved concentration at the rim,
N  oxidant molecules consumed per volume of layer,
a  radius still unoxidized, v = k C0/N reaction-limited front speed.
Also tested: finite reaction speed, and oxidant stored in the oxide.
Dimensionless tests use R = D = C0 = 1; steady tests measure time in
N R^2/(D C0), transient tests in R^2/D.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erf


def steady_speed(a, dim, reaction=1e12, cells=2000):
    """Front speed from a discrete steady diffusion problem, R = 1."""
    r = np.linspace(a, 1.0, cells + 1)
    dx = r[1] - r[0]
    link = (0.5 * (r[1:] + r[:-1])) ** (dim - 1) / dx
    area = a ** (dim - 1)
    band = np.zeros((3, cells))
    band[1] = link
    band[1, 1:] += link[:-1]
    band[1, 0] += reaction * area
    band[0, 1:] = -link[:-1]
    band[2, :-1] = -link[:-1]
    source = np.zeros(cells)
    source[-1] = link[-1]
    c = solve_banded((1, 1), band, source)
    return link[0] * (c[1] - c[0]) / area


def steady_time(a_end, dim, reaction=1e12):
    """Time for the front to go from r = 1 to a_end, by quadrature."""
    x, w = np.polynomial.legendre.leggauss(24)
    half = 0.5 * (1.0 - a_end)
    radii = a_end + half * (x + 1.0)
    return sum(half * wi / steady_speed(ai, dim, reaction)
               for ai, wi in zip(radii, w))


def transient_closing(dim, storage, cells=60):
    """Fixed-grid balance with stored oxidant; storage = C0/N.

    Negative content means oxidant still needed to finish a cell.
    Returns the closing time in R^2/D and the weighted stored amount.
    """
    dx = 1.0 / cells
    face = np.linspace(0.0, 1.0, cells + 1)
    centre = 0.5 * (face[1:] + face[:-1])
    volume = (face[1:] ** dim - face[:-1] ** dim) / dim
    link = face[1:-1] ** (dim - 1) / dx
    content = np.full(cells, -1.0 / storage)
    flow = np.zeros(cells + 1)
    dt = 0.25 * dx ** 2
    step = 0
    while content[0] < 0.0:
        c = np.maximum(content, 0.0)
        flow[1:-1] = link * (c[1:] - c[:-1])
        flow[-1] = 2.0 * (1.0 - c[-1]) / dx
        content += dt * (flow[1:] - flow[:-1]) / volume
        step += 1
        assert step < 200000, "front failed to close"
    c = np.maximum(content, 0.0)
    weight = 1.0 - centre if dim == 1 else -np.log(centre)
    return step * dt, np.sum(c * weight * volume)


def disc_time(a, R, B):
    """Derived diffusion-limited time to reach unoxidized radius a > 0."""
    return (R**2 - a**2 - 2 * a**2 * np.log(R / a)) / (2 * B)


# Example: round values in the rough regime of wet AlAs oxidation.
R, B, v = 20.0, 20.0, 5.0              # um, um^2/min, um/min
aperture = 2.5                         # um, radius
T, steam_torr = 700.0, 400.0           # K, Torr
lattice_nm, activation_eV = 0.566, 1.0
t_line, t_disc = R**2 / B, R**2 / (2 * B)
t_line_reaction = t_line + R / v
t_disc_reaction = t_disc + R / v
time_unit = 2 * R**2 / B               # min
speed_unit = B / (2 * R)               # um/min
reaction_number = v / speed_unit

# Closing times in one, two and three dimensions.
steady = [steady_time(0.0, dim) for dim in (1, 2, 3)]
for dim, value in zip((1, 2, 3), steady):
    assert abs(value * 2 * dim - 1) < 2e-3
steady_ratio = steady[1] / steady[0]
assert abs(steady_ratio - 0.5) < 1e-3

# Partial times, including the aperture used in the example.
for a in (R / 2, aperture):
    numerical = steady_time(a / R, 2) * time_unit
    assert abs(numerical / disc_time(a, R, B) - 1) < 1e-3

# Radius of slowest motion.
trial = np.linspace(0.2, 0.6, 401)
speeds = np.array([steady_speed(a, 2, cells=500) for a in trial])
slow_radius = trial[np.argmin(speeds)] * R
slow_speed = speeds.min() * speed_unit
assert abs(slow_radius / R - np.exp(-1)) < 0.002
assert abs(slow_speed / (B * np.e / (2 * R)) - 1) < 1e-3

# Finite reaction speed, for several sizes of its influence.
for number in (1.0, reaction_number, 100.0):
    line = steady_time(0.0, 1, number)
    disc = steady_time(0.0, 2, number)
    y = number / 2                     # equals R v/B
    assert abs(disc / line - (0.5 + 0.5 / (1 + y))) < 1e-3
    assert abs(disc - (0.25 + 1 / number)) < 1e-3 * disc
    assert abs(line - (0.5 + 1 / number)) < 1e-3 * line

# Speed at the aperture and the radii where diffusion-only speed equals v.
speed_diff = B / (2 * aperture * np.log(R / aperture))
speed_both = 1 / (1 / v + 1 / speed_diff)
numerical = steady_speed(aperture / R, 2, reaction_number) * speed_unit
assert abs(numerical / speed_both - 1) < 1e-3


def speed_balance(a):
    return a * np.log(R / a) - B / (2 * v)


outer = brentq(speed_balance, R / np.e, R * (1 - 1e-9))
inner = brentq(speed_balance, R * 1e-9, R / np.e)
for a in (outer, inner):
    assert abs(steady_speed(a / R, 2) * speed_unit / v - 1) < 2e-3

# Stored oxidant: deliberately large storage makes the correction visible.
test_storage = 0.2
excess = {}
for dim in (1, 2):
    time, stored = transient_closing(dim, test_storage)
    limit = 1 / (2 * dim * test_storage)
    assert abs(time / (limit + stored) - 1) < 5e-3
    excess[dim] = time / limit - 1
    assert 0 < excess[dim] < test_storage
    if dim == 1:
        lam = brentq(lambda z: np.sqrt(np.pi) * z * np.exp(z*z) * erf(z)
                     - test_storage, 1e-6, 1.0)
        similarity_excess = 1 / (4 * lam**2 * limit) - 1
        assert abs(time * 4 * lam**2 - 1) < 0.01
transient_ratio = 0.5 * (1 + excess[2]) / (1 + excess[1])

# Sizes of neglected effects for the example.
N_cm3 = 1.5 * 4 / (lattice_nm * 1e-7) ** 3
C0_cm3 = steam_torr * const.torr / (const.k * T) * 1e-6
storage = C0_cm3 / N_cm3
D_cm2s = B * 1e-8 / 60 / (2 * storage)
slower = t_disc + R / (0.8 * v)
kelvin_change = np.exp(activation_eV * const.e / const.k
                       * (1 / T - 1 / (T + 1))) - 1
radius_five_percent = (1 / 0.05 - 1) * B / v
y = radius_five_percent * v / B
check_ratio = steady_time(0, 2, 2 * y) / steady_time(0, 1, 2 * y)
assert abs(check_ratio - 0.525) < 1e-3


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (round model values, rough AlAs regime)")
show("Disc radius R", R, "um")
show("Parabolic constant B", B, "um^2/min")
show("Reaction-limited speed v", v, "um/min")
show("Aperture radius", aperture, "um")
show("Temperature", T, "K")
show("Steam pressure", steam_torr, "Torr")
show("Rough lattice constant", lattice_nm, "nm")
show("Rough activation energy", activation_eV, "eV")
print("DIFFUSION LIMIT")
show("Straight front, advance R", t_line, "min")
show("Disc closing", t_disc, "min")
show("Disc/line ratio, discrete steady problem", steady_ratio)
show("Sphere/line ratio, discrete steady problem", steady[2]/steady[0])
show("Straight front, advance R/2", (R / 2)**2 / B, "min")
show("Disc, front at R/2", disc_time(R / 2, R, B), "min")
show("Disc, aperture reached", disc_time(aperture, R, B), "min")
show("Time left from aperture to closing",
     t_disc - disc_time(aperture, R, B), "min")
show("Radius of slowest front, numerical", slow_radius, "um", 3)
show("Slowest front speed, numerical", slow_speed, "um/min")
show("Speed at aperture", speed_diff, "um/min")
print("FINITE REACTION SPEED")
show("Added reaction time R/v", R / v, "min")
show("Straight front with reaction", t_line_reaction, "min")
show("Disc closing with reaction", t_disc_reaction, "min")
show("Disc/line ratio with reaction", t_disc_reaction/t_line_reaction)
show("Speed at aperture with reaction", speed_both, "um/min")
show("Outer radius where diffusion-only speed = v", outer, "um")
show("Inner radius where diffusion-only speed = v", inner, "um")
show("Disc radius for ratio 5% above half", radius_five_percent, "um")
print("STORED OXIDANT AND OTHER NEGLECTED EFFECTS")
show("Oxidant demand N", N_cm3, "cm^-3", 3)
show("Steam-gas estimate of C0", C0_cm3, "cm^-3", 3)
show("Storage C0/N", storage, "", 3)
show("Storage with 100-fold adsorption", 100 * storage, "", 3)
show("Diffusivity implied by B", D_cm2s, "cm^2/s", 3)
show("Test storage C0/N", test_storage)
show("Test excess time, straight", 100 * excess[1], "%", 3)
show("Same excess, similarity solution", 100*similarity_excess, "%", 3)
show("Test excess time, disc", 100 * excess[2], "%", 3)
show("Test disc/line ratio with storage", transient_ratio, "", 3)
show("Disc closing if v is 20% lower", slower, "min")
show("Rate change for 1 K", 100 * kelvin_change, "%", 3)
print("all tests passed")
```

Output:

```
INPUTS (round model values, rough AlAs regime)
Disc radius R: 20 um
Parabolic constant B: 20 um^2/min
Reaction-limited speed v: 5 um/min
Aperture radius: 2.5 um
Temperature: 700 K
Steam pressure: 400 Torr
Rough lattice constant: 0.566 nm
Rough activation energy: 1 eV
DIFFUSION LIMIT
Straight front, advance R: 20 min
Disc closing: 10 min
Disc/line ratio, discrete steady problem: 0.5
Sphere/line ratio, discrete steady problem: 0.3333
Straight front, advance R/2: 5 min
Disc, front at R/2: 4.034 min
Disc, aperture reached: 9.194 min
Time left from aperture to closing: 0.8061 min
Radius of slowest front, numerical: 7.36 um
Slowest front speed, numerical: 1.359 um/min
Speed at aperture: 1.924 um/min
FINITE REACTION SPEED
Added reaction time R/v: 4 min
Straight front with reaction: 24 min
Disc closing with reaction: 14 min
Disc/line ratio with reaction: 0.5833
Speed at aperture with reaction: 1.389 um/min
Outer radius where diffusion-only speed = v: 17.88 um
Inner radius where diffusion-only speed = v: 0.5591 um
Disc radius for ratio 5% above half: 76 um
STORED OXIDANT AND OTHER NEGLECTED EFFECTS
Oxidant demand N: 3.31e+22 cm^-3
Steam-gas estimate of C0: 5.52e+18 cm^-3
Storage C0/N: 0.000167
Storage with 100-fold adsorption: 0.0167
Diffusivity implied by B: 9.99e-06 cm^2/s
Test storage C0/N: 0.2
Test excess time, straight: 6.46 %
Same excess, similarity solution: 6.5 %
Test excess time, disc: 12.7 %
Test disc/line ratio with storage: 0.529
Disc closing if v is 20% lower: 15 min
Rate change for 1 K: 2.39 %
all tests passed
```
